# Why Gummel Iteration Slows in a High-Injection p-i-n Diode: verification in Python

```python
# RESULT UNDER TEST
# One Gummel step (continuity equations at fixed psi, then nonlinear Poisson)
# multiplies a small potential error by
#   M = [-(eps*VT/q) D^2 + n + p]^(-1) (n S_n + p S_p),
# S_n, S_p = responses of the quasi-Fermi potentials to psi.
# Its spectral radius rho sets the convergence rate. In a well-screened plasma
# with quasi-Fermi drop v (units of VT), 1 - rho falls as 1/v^2 at large v.
# Symbols: psi potential, phin/phip quasi-Fermi potentials (all in units of VT),
# n, p densities (cm^-3), lengths in cm. No recombination, constant mobilities.
import numpy as np
from scipy.constants import e as q_e, k as k_B, epsilon_0
from scipy.linalg import solve_banded
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(10)
t, w = (nodes + 1) / 2, weights / 2


def electron_level(psi, h, left, right, want_response=False):
    """Solve electron continuity: exp(-phin) is linear in integral exp(-psi)."""
    f = np.exp(-(np.outer(psi[:-1], 1 - t) + np.outer(psi[1:], t)))
    cum = np.concatenate([[0.0], np.cumsum(h * (f @ w))])
    frac = cum / cum[-1]
    span = np.exp(-right) - np.exp(-left)
    u = np.exp(-left) + span * frac
    if not want_response:
        return -np.log(u)
    m = len(h)
    i = np.arange(m)
    dseg = np.zeros((m, m + 1))
    dseg[i, i] = -h * (f @ (w * (1 - t)))
    dseg[i, i + 1] = -h * (f @ (w * t))
    dcum = np.vstack([np.zeros(m + 1), np.cumsum(dseg, axis=0)])
    dfrac = (dcum - np.outer(frac, dcum[-1])) / cum[-1]
    return -span * dfrac / u[:, None]


def hole_level(psi, h, left, right, want_response=False):
    """Holes are electrons in the mirrored device with reversed potential."""
    r = electron_level(-psi[::-1], h[::-1], -right, -left, want_response)
    return r[::-1, ::-1] if want_response else -r[::-1]


def iteration_matrix(psi, h, charge, n, p, left, right):
    """Linearized Gummel step on interior nodes, with both responses."""
    s_n = electron_level(psi, h, left, right, True)[1:-1, 1:-1]
    s_p = hole_level(psi, h, left, right, True)[1:-1, 1:-1]
    n, p = n[1:-1], p[1:-1]
    a = np.diag(1 / h[:-1] + 1 / h[1:] + charge * (n + p))
    a -= np.diag(1 / h[1:-1], 1) + np.diag(1 / h[1:-1], -1)
    source = charge[:, None] * (n[:, None] * s_n + p[:, None] * s_p)
    return np.linalg.solve(a, source), s_n, s_p


def largest_response(matrix):
    """Row-sum norm: largest linear output at a node for nodal errors up to 1 VT.

    It belongs to the grid used and can grow when the grid is refined.
    """
    return np.max(np.sum(np.abs(matrix), axis=1))


# ---------- uniform plasma slab, length 1, all end values fixed ----------
def slab_radius_formula(v, lam):
    def condition(k):
        big_q = np.sqrt(k**2 + v**2 + 1 / lam**2)
        r = k * lam**2 * (k**2 + v**2) * np.tanh(big_q / 2)
        r /= big_q * (1 + lam**2 * k**2)
        return np.sin(k / 2) + r * np.cos(k / 2)
    k = brentq(condition, np.pi, 2 * np.pi)
    return 1 / ((1 + lam**2 * k**2) * (1 + k**2 / v**2))


def slab_radius_matrix(v, lam, m=240):
    h = np.full(m, 1 / m)
    half = np.full(m + 1, 0.5)
    psi = v * (1 - np.linspace(0, 1, m + 1))
    charge = np.full(m - 1, 1 / m) / lam**2
    mat = iteration_matrix(psi, h, charge, half, half, v, 0.0)[0]
    return np.max(np.abs(np.linalg.eigvals(mat)))


print("Uniform slab: v = drop/VT, L/lambda = length/screening length")
for v, ratio in [(20, 100), (20, 5), (20, 1), (1, 100)]:
    exact, numeric = slab_radius_formula(v, 1 / ratio), slab_radius_matrix(v, 1 / ratio)
    simple = 1 / (1 + (2 * np.pi / v)**2)
    print(f" v={v:3d} L/lambda={ratio:4d}: rho matrix {numeric:.5f},"
          f" formula {exact:.5f}, lambda->0 {simple:.5f}")
    # tolerance: second-order grid error of the slab discretization
    assert abs(numeric / exact - 1) < 5e-3


# ---------- plasma with minority-injecting ends (p-i-n model) ----------
def monotone_eigenvalue(v):
    th = brentq(lambda z: np.sin(z) + 2 * z / v * np.cos(z), np.pi / 2, np.pi)
    return np.cos(th)**2


def alternating_eigenvalue(v):
    y = brentq(lambda z: np.tanh(z) * (4 * z**2 - 2 * v**2) - 2 * z * v,
               v / np.sqrt(2), v + 2)
    return 1 / (1 - 4 * y**2 / v**2)


crossover = brentq(lambda v: monotone_eigenvalue(v) + alternating_eigenvalue(v), 1, 10)
print(f"Diode model: modes exchange the lead at v = {crossover:.3f},"
      f" there rho = {monotone_eigenvalue(crossover):.4f}")
decade_exact = -np.log(10) / np.log(monotone_eigenvalue(100.0))
decade_law = np.log(10) * 102.0**2 / (4 * np.pi**2)
print(f"Iterations per decade at v=100: root {decade_exact:.1f}, large-v law {decade_law:.1f}")
assert abs(decade_exact / decade_law - 1) < 0.01

# ---------- full nonlinear p-i-n diode ----------
T, eps_r, ni = 300.0, 10.0, 1e-8
N_end, N_base = 1e18, 1e14
W, L = 0.5e-4, 100e-4
VT = k_B * T / q_e
eps = eps_r * epsilon_0 / 100          # F/cm


def graded(length, first=1e-7, growth=1.15, cap=1e-4):
    steps = [first]
    while sum(steps) < length:
        steps.append(min(steps[-1] * growth, cap))
    return np.array(steps) * length / sum(steps)


end_steps, base_steps = graded(W), graded(L / 2)
h = np.concatenate([end_steps[::-1], base_steps, base_steps[::-1], end_steps])
x = np.concatenate([[0.0], np.cumsum(h)])
jl = len(end_steps)
jr = len(x) - 1 - jl
mid = (jl + jr) // 2
doping = np.full(len(x), N_base)
doping[:jl], doping[jr + 1:] = -N_end, N_end
doping[jl], doping[jr] = (N_base - N_end) / 2, (N_base + N_end) / 2
charge = q_e * (h[:-1] + h[1:]) / 2 / (eps * VT)


def densities(psi, phin, phip):
    return ni * np.exp(psi - phin), ni * np.exp(phip - psi)


def gummel_step(psi, bias):
    phin = electron_level(psi, h, bias, 0.0)
    phip = hole_level(psi, h, bias, 0.0)
    psi = psi.copy()
    for _ in range(300):
        n, p = densities(psi, phin, phip)
        residual = np.diff(np.diff(psi) / h) + charge * (p - n + doping)[1:-1]
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = band[2, :-1] = -1 / h[1:-1]
        band[1] = 1 / h[:-1] + 1 / h[1:] + charge * (n + p)[1:-1]
        step = solve_banded((1, 1), band, residual)
        psi[1:-1] += np.clip(step, -5, 5)
        if np.max(np.abs(step)) < 1e-8:
            return psi
    raise AssertionError("Poisson solver did not converge")


print(f"Diode: T={T:.0f} K, VT={VT*1e3:.3f} mV, ni={ni:.0e} cm^-3, eps_r={eps_r:.0f}")
print(f" drift layer {L*1e4:.0f} um doped {N_base:.0e} cm^-3,"
      f" end layers {W*1e4:.1f} um doped {N_end:.0e} cm^-3, {len(x)} nodes")
radii = []
shape = np.sin(np.pi * x / x[-1])
for volts in [2.0, 2.8, 3.0, 3.2, 3.5]:
    bias = volts / VT
    log_v = brentq(lambda g: np.exp(g) + 2 * (g + np.log(N_end * W / (L * ni))) - bias,
                   -60, 6)
    v_guess = np.exp(log_v)
    n_guess = max(v_guess * N_end * W / L, N_base)
    psi = np.log(n_guess / ni) + v_guess * (1 - (x - W) / L)
    psi[:jl], psi[jr + 1:] = bias - np.log(N_end / ni), np.log(N_end / ni)
    count, change = 0, 1.0
    while change > 1e-10 and count < 3000:
        new = gummel_step(psi, bias)
        change, psi, count = np.max(np.abs(new - psi)), new, count + 1
    assert change <= 1e-10
    phin, phip = electron_level(psi, h, bias, 0.0), hole_level(psi, h, bias, 0.0)
    n, p = densities(psi, phin, phip)
    v = phin[jl] - phin[jr]
    mat, s_n, s_p = iteration_matrix(psi, h, charge, n, p, bias, 0.0)
    eig = np.linalg.eigvals(mat)
    rho = np.max(np.abs(eig))
    radii.append(rho)
    lam = np.sqrt(eps * VT / (q_e * (n[mid] + p[mid])))
    print(f"Bias {volts:.1f} V: mid-layer n={n[mid]:.3e}, p={p[mid]:.3e} cm^-3,"
          f" lambda={lam*1e7:.1f} nm")
    print(f"  electron drop v={v:.4g} VT, rho={rho:.3e},"
          f" iterations/decade={-np.log(10)/np.log(rho):.2f}, run took {count}")
    if volts == 2.0:
        drop_drift, drop_end = phip[jl] - phip[jr], phip[jr] - phip[-1]
        print(f"  hole level falls {drop_drift:.3f} VT in the drift layer,"
              f" {drop_end:.3f} VT in the n end layer")
        assert drop_end > 0.9 * bias
        hole_shift, returned = largest_response(s_p), largest_response(mat)
        print(f"  linearized, on this grid, any error up to 1 VT: hole level moves at most {hole_shift:.3f} VT,"
              f" returned error at most {returned:.2e} VT")
        assert hole_shift > 0.1
        assert returned < 0.01
        assert rho < 0.01
    if volts >= 3.0:
        plus, minus = np.max(eig.real), np.min(eig.real)
        m_plus, m_minus = monotone_eigenvalue(v), alternating_eigenvalue(v)
        print(f"  largest eigenvalue {plus:.4f} (model {m_plus:.4f}),"
              f" most negative {minus:.4f} (model {m_minus:.4f})")
        # tolerance: the model drops terms of order plasma density / end doping
        assert abs(plus - m_plus) < 0.03 and abs(minus - m_minus) < 0.03
        assert abs(v_guess / v - 1) < 0.05
        trial = psi + 0.1 * (shape + np.sin(2 * np.pi * x / x[-1]))
        errors = [np.sqrt(np.mean((trial - psi)**2))]
        while errors[-1] > 1e-7 and len(errors) < 2000:
            trial = gummel_step(trial, bias)
            errors.append(np.sqrt(np.mean((trial - psi)**2)))
        half = len(errors) // 2
        log_rate = np.log(errors[-1] / errors[half]) / (len(errors) - 1 - half)
        print(f"  measured error factor {np.exp(log_rate):.4f} per iteration,"
              f" v predicted from bias {v_guess:.3f}")
        # tolerance: the next mode has not fully died out in the fit window
        assert abs(log_rate / np.log(rho) - 1) < 0.05
    if volts == 3.2:
        d = 1e-3 * (shape + np.sin(2 * np.pi * x / x[-1]))
        d[0] = d[-1] = 0.0
        slope = (gummel_step(psi + d, bias) - gummel_step(psi - d, bias))[1:-1] / 2
        mismatch = np.max(np.abs(slope - mat @ d[1:-1])) / np.max(np.abs(slope))
        print(f"  nonlinear map against M, relative mismatch {mismatch:.1e}")
        assert mismatch < 1e-4
assert all(b > a for a, b in zip(radii, radii[1:]))
print("finished without a failed check")
```

Printed output:

```
Uniform slab: v = drop/VT, L/lambda = length/screening length
 v= 20 L/lambda= 100: rho matrix 0.90669, formula 0.90674, lambda->0 0.91017
 v= 20 L/lambda=   5: rho matrix 0.57482, formula 0.57483, lambda->0 0.91017
 v= 20 L/lambda=   1: rho matrix 0.07276, formula 0.07276, lambda->0 0.91017
 v=  1 L/lambda= 100: rho matrix 0.02461, formula 0.02461, lambda->0 0.02470
Diode model: modes exchange the lead at v = 3.081, there rho = 0.3321
Iterations per decade at v=100: root 607.9, large-v law 606.8
Diode: T=300 K, VT=25.852 mV, ni=1e-08 cm^-3, eps_r=10
 drift layer 100 um doped 1e+14 cm^-3, end layers 0.5 um doped 1e+18 cm^-3, 249 nodes
Bias 2.0 V: mid-layer n=1.000e+14, p=3.931e+03 cm^-3, lambda=378.0 nm
  electron drop v=0.005971 VT, rho=7.480e-13, iterations/decade=0.08, run took 3
  hole level falls 0.026 VT in the drift layer, 77.338 VT in the n end layer
  linearized, on this grid, any error up to 1 VT: hole level moves at most 1.215 VT, returned error at most 1.48e-12 VT
Bias 2.8 V: mid-layer n=2.609e+15, p=2.509e+15 cm^-3, lambda=52.8 nm
  electron drop v=0.5107 VT, rho=1.831e-01, iterations/decade=1.36, run took 13
Bias 3.0 V: mid-layer n=2.051e+16, p=2.041e+16 cm^-3, lambda=18.7 nm
  electron drop v=4.093 VT, rho=4.421e-01, iterations/decade=2.82, run took 18
  largest eigenvalue 0.4421 (model 0.4423), most negative -0.3315 (model -0.3332)
  measured error factor 0.4418 per iteration, v predicted from bias 4.090
Bias 3.2 V: mid-layer n=5.020e+16, p=5.010e+16 cm^-3, lambda=11.9 nm
  electron drop v=10.03 VT, rho=7.812e-01, iterations/decade=9.33, run took 60
  largest eigenvalue 0.7812 (model 0.7812), most negative -0.3291 (model -0.3333)
  measured error factor 0.7804 per iteration, v predicted from bias 10.032
  nonlinear map against M, relative mismatch 3.5e-08
Bias 3.5 V: mid-layer n=1.011e+17, p=1.010e+17 cm^-3, lambda=8.4 nm
  electron drop v=20.22 VT, rho=9.256e-01, iterations/decade=29.80, run took 199
  largest eigenvalue 0.9256 (model 0.9256), most negative -0.3216 (model -0.3333)
  measured error factor 0.9250 per iteration, v predicted from bias 20.234
finished without a failed check
```
